# Remanent polarisation of a randomly oriented tetragonal ferroelectric polycrystal

## Problem

A ferroelectric film consists of very many tetragonal grains whose orientations are uniformly random. In each grain the spontaneous polarisation has magnitude $P_s$ and points along one of six directions, $\pm\mathbf a_1,\pm\mathbf a_2,\pm\mathbf a_3$, where the unit vectors $\mathbf a_i$ are taken as mutually perpendicular. A grain may hold several domains. The film is poled along the unit vector $\mathbf n$, and the field is then removed. The remanent polarisation $P_r$ is the volume average of the polarisation component along $\mathbf n$. No domain switches back, and the internal field is zero, so there is no induced polarisation.

(a) Domains can only reverse, that is, switch by 180 degrees. Before poling, the domain axes were populated without regard to the orientation of the grain. What is the largest possible $P_r/P_s$?

(b) Every domain can reach all six directions. What is the largest possible $P_r/P_s$ now?

(c) Find the mean square of the polarisation component along $\mathbf n$ in the best state of (b), and the shares of domains that must turn by 90 and by 180 degrees to reach it from a random start.

(d) Apply the results to a 200 nm film, poled along its surface normal, with $P_s=70$ µC/cm², $c/a=1.03$, relative permittivity $\varepsilon=400$ and coercive field 0.06 MV/cm. These are rough values in the regime of tetragonal lead zirconate titanate. Estimate the effects that the geometrical average leaves out.

## Hints

1. Work in the crystal frame. Grains are then distinguished by the direction of $\mathbf n=(n_1,n_2,n_3)$, with $n_i=\mathbf n\cdot\mathbf a_i$. How is this direction distributed?
2. For (a), equal slices of a sphere, cut perpendicular to an axis, have equal areas.
3. For (b), divide the sphere into six equal cells, one for each direction. Use polar coordinates about the centre of a cell and do the polar integral first.
4. For (c), use the same cell. The substitution $s=\sin\varphi$ helps.
5. For (d), ask what poling does to the shape of the film, and what the polarisation does where it meets a grain boundary or an electrode.

## Solution

### (a) Reversal only

Random grain orientation means that $\mathbf n$, seen from the crystal, is uniformly distributed over the unit sphere. A domain on axis $i$ contributes $+n_i$ or $-n_i$ to $P_r/P_s$. Reversal can choose the sign but not the axis, so the largest contribution is $|n_i|$.

Let $f_i$ be the volume fraction of a grain that lies on axis $i$, with $f_1+f_2+f_3=1$. Since the $f_i$ do not depend on $\mathbf n$, the average of each product factorises:

$$\frac{P_r}{P_s}\le\sum_i\langle f_i|n_i|\rangle=\sum_i\langle f_i\rangle\langle|n_i|\rangle .$$

The slice of the unit sphere between $n_i=u$ and $u+du$ has area $2\pi\,du$, out of a total of $4\pi$. Hence $u$ is uniform on $[-1,1]$ with density $1/2$, and

$$\langle|n_i|\rangle=\frac12\int_{-1}^{1}|u|\,du=\int_0^1u\,du=\frac12 .$$

Because the fractions add up to one,

$$\boxed{\frac{P_r}{P_s}\le\frac12\qquad\text{(180-degree switching only)}}$$

Equality holds when every domain has the favourable sign. It does not matter how many domains a grain contains, or whether its three axes are equally populated. What matters is that the fractions $f_i$ are uncorrelated with the orientation of the grain. A population selected by any fixed direction in the film, even one other than $\mathbf n$, generally breaks this condition, as the second variation shows.

### (b) All six directions

A domain can now contribute at most

$$m=\max(|n_1|,|n_2|,|n_3|),$$

so the bound is $\langle m\rangle$. It is reached when every domain takes the direction nearest to $\mathbf n$.

The six regions of the sphere in which a given one of $\pm n_1,\pm n_2,\pm n_3$ is largest are equal by cubic symmetry. Take the cell around $+\mathbf a_3$ and write

$$\mathbf n=(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta).$$

In this cell $m=\cos\theta$. For $|\varphi|<\pi/4$ the closest competitor is $n_1$, and the edge lies where $n_1=n_3$:

$$\sin\theta_m\cos\varphi=\cos\theta_m\quad\Rightarrow\quad\tan\theta_m=\frac1{\cos\varphi}.$$

Therefore

$$\sin^2\theta_m=\frac{\tan^2\theta_m}{1+\tan^2\theta_m}=\frac{1}{1+\cos^2\varphi}.$$

The polar integral is

$$\int_0^{\theta_m}\cos\theta\,\sin\theta\,d\theta=\frac12\sin^2\theta_m .$$

The full range of $\varphi$ consists of eight equal pieces of width $\pi/4$, so the integral over the cell is

$$I=8\int_0^{\pi/4}\frac12\,\frac{d\varphi}{1+\cos^2\varphi}=4\int_0^{\pi/4}\frac{d\varphi}{1+\cos^2\varphi}.$$

Put $t=\tan\varphi$. Then $d\varphi=dt/(1+t^2)$ and $1+\cos^2\varphi=(2+t^2)/(1+t^2)$. The factors $1+t^2$ cancel:

$$I=4\int_0^1\frac{dt}{2+t^2}=\frac{4}{\sqrt2}\arctan\frac1{\sqrt2}=2\sqrt2\arctan\frac{1}{\sqrt2}=1.7408 .$$

Six cells, divided by the total solid angle $4\pi$, give

$$\boxed{\frac{P_r}{P_s}\le\frac{6I}{4\pi}=\frac{3\sqrt2}{\pi}\arctan\frac1{\sqrt2}=0.831\qquad\text{(six directions)}}$$

The loss of 17 % relative to a single crystal poled along its polar axis is geometrical. The worst grain has $\mathbf n$ along a body diagonal, where $m=1/\sqrt3$ and the nearest direction is 54.7 degrees away.

A single grain shows the difference between the two cases. For $\mathbf n=(2,3,6)/7=(0.286,0.429,0.857)$ the best of six directions gives 0.857. With frozen, equally populated axes the grain gives $(0.286+0.429+0.857)/3=0.524$.

As an independent test, 400 000 random grain orientations were drawn and the domain directions chosen explicitly. The averages were 0.831 with six directions and 0.500 with reversal only.

### (c) Mean square and switching shares

In the same cell,

$$\int_0^{\theta_m}\cos^2\theta\,\sin\theta\,d\theta=\frac{1-\cos^3\theta_m}{3}.$$

With six cells and eight pieces per cell,

$$\langle m^2\rangle=\frac{6}{4\pi}\cdot8\int_0^{\pi/4}\frac{1-\cos^3\theta_m}{3}\,d\varphi=\frac4\pi\left(\frac\pi4-J\right)=1-\frac{4J}{\pi},$$

where $J=\int_0^{\pi/4}\cos^3\theta_m\,d\varphi$. From the edge condition, $\cos\theta_m=\cos\varphi/\sqrt{1+\cos^2\varphi}$. With $s=\sin\varphi$ we have $\cos^3\varphi\,d\varphi=(1-s^2)\,ds$ and $1+\cos^2\varphi=2-s^2$. Writing $1-s^2=(2-s^2)-1$ splits the integral:

$$J=\int_0^{1/\sqrt2}\left[\frac{1}{(2-s^2)^{1/2}}-\frac{1}{(2-s^2)^{3/2}}\right]ds
=\left[\arcsin\frac{s}{\sqrt2}-\frac{s}{2\sqrt{2-s^2}}\right]_0^{1/\sqrt2}.$$

At the upper limit the first term is $\arcsin(1/2)=\pi/6$. The second is $(1/\sqrt2)/(2\sqrt{3/2})=1/(2\sqrt3)$. Thus

$$\langle m^2\rangle=1-\frac4\pi\left(\frac\pi6-\frac1{2\sqrt3}\right)=\frac13+\frac{2}{\sqrt3\,\pi}=0.701 .$$

The standard deviation of $m$ is $\sqrt{0.7009-0.8312^2}=0.100$, so the grains contribute rather evenly.

If the six directions are equally likely at the start, one domain in six already points the best way and one in six must reverse. The other four in six, a share of $2/3$, must turn by 90 degrees. The full gain from 0.5 to 0.831 therefore needs most of the film to reorient. The turns are not worth the same, however: the most favourable fifth of the volume gives about half of the gain, and turning the best third reaches 0.74.

### (d) The film

The inputs are rough, so a third figure in the results below serves only to make the arithmetic easy to follow. The two upper limits are

$$P_r=0.831\times70=58.2\ \text{µC/cm}^2,\qquad P_r=0.5\times70=35.0\ \text{µC/cm}^2,$$

or 0.582 and 0.350 C/m². The 90-degree turns are worth $\Delta P=23.2$ µC/cm².

**Clamping by the substrate.** A tetragonal domain is longer along its polar axis by the fraction $\delta=c/a-1=0.03$. Its strain along $\mathbf n$ is $\delta$ times the squared component of its polar direction, plus a constant. That square averages $1/3$ at a random start and $\langle m^2\rangle$ in the best state, so a free film would lengthen along $\mathbf n$ by

$$0.03\,(0.7009-0.3333)=1.10\,\%.$$

The three squared components add up to one, so each in-plane direction would shrink by half as much, $e=0.55$ %. A thick substrate prevents this and holds the film in tension. For isotropic elasticity with a free top surface, the in-plane stress is $\sigma=Ye/(1-\nu)$. Two equal in-plane directions store the energy density

$$w=2\cdot\tfrac12\sigma e=\frac{Y}{1-\nu}e^2=3.47\ \text{MJ/m}^3$$

for Young's modulus $Y=80$ GPa and Poisson ratio $\nu=0.30$. The stress itself is 0.63 GPa. Through the piezoelectric effect, left out below, it lowers the polarisation along $\mathbf n$ by about 2 µC/cm² in a Landau estimate for $P_s\approx70$ µC/cm², and roughly in proportion at smaller stress.

Suppose that a random share $q$ of the grains has made its 90-degree turns, while the rest have only reversed. Strain and extra polarisation are then both proportional to $q$. Relative to $q=0$, the energy density in a field $E$ is

$$u(q)=wq^2-\Delta P\,E\,q,\qquad \frac{du}{dq}=0\ \Rightarrow\ q=\frac{\Delta P\,E}{2w}.$$

Holding $q=1$ requires

$$E=\frac{2w}{\Delta P}=\frac{2\times3.47\times10^6}{0.232}\ \text{V/m}=0.30\ \text{MV/cm},$$

five times the coercive field. At zero field the energy minimum of this random-share model is $q=0$, so the turns that remain in it must be held by pinning. If pinning resists a driving field up to 0.06 MV/cm, the retained share is at most $q=0.06/0.30=0.2$, and $P_r=35.0+0.2\times23.2\approx40$ µC/cm². This estimate assumes that the random state is free of stress and counts only the mean strain, not the misfit between neighbouring grains. That misfit is not small. From twinned, stress-free grains the best state costs 5.8 MJ/m³ if wide grains are each clamped to the substrate, and about 10 MJ/m³ for narrow columns. If every grain turns the same share $q$, the holding field becomes 0.5 to 0.9 MV/cm and $P_r$ falls to 37 to 38 µC/cm². If whole grains turn, as in the random-share model, the restoring field is 0.25 MV/cm for wide grains and 0.4 to 0.5 MV/cm for narrow columns at every $q$. This is above the pinning field, so no turns are retained and $P_r=35$ µC/cm². If instead the grains start as single domains, the random state already stores about 9.7 MJ/m³, and the elastic penalty for the turns nearly vanishes or changes sign. Even within the mean-strain energy the value of 40 µC/cm² is not a bound, because the share need not be random. Turns whose strains cancel cost no mean-strain energy and alone can reach $P_r/P_s\approx0.55$. If each domain chooses its axis individually, the mean-strain energy gives 41 to 42 µC/cm² at 0.06 MV/cm, and the last turns need 0.38 MV/cm. A depolarising field works the other way: the dead layer treated below lowers the random-share result to $q\approx0.11$ and about 38 µC/cm².

**Charge at grain boundaries.** The transverse components average to zero, but they do not vanish in each grain. In the best state of (b) each of the two has mean square $(1-\langle m^2\rangle)/2$. Across a vertical boundary between two independent single-domain grains, the normal component jumps. The variances of the two grains add, so the mean square jump is $1-\langle m^2\rangle$, and the rms bound charge is

$$\sigma_b=70\sqrt{1-0.7009}=38.3\ \text{µC/cm}^2 .$$

Close to a flat, unscreened boundary this charge produces a field $\sigma_b/(2\varepsilon_0\varepsilon)=0.54$ MV/cm on each side, nine times the coercive field. This is the field of one boundary. Between the electrodes it falls below the coercive field about 150 nm from the boundary, while in columnar grains much narrower than the film thickness the fields of many boundaries add to an rms value of about 0.7 MV/cm for 50 nm grains, rising towards $P_s\sqrt{(1-\langle m^2\rangle)/2}\,/(\varepsilon_0\varepsilon)=0.76$ MV/cm for very narrow ones. The local field varies widely, mostly between 0.25 and 1.15 MV/cm, and its rms value is still about 0.6 MV/cm in the grain interiors. Such a state cannot persist without help: free charge must screen the boundaries, or neighbouring grains must adjust their domains to each other. An adjustment away from the best directions lowers $P_r$. The charge is not a penalty special to the 90-degree turns: for single-domain grains after reversal only, the mean square jump is $2/3$ and $\sigma_b=70\sqrt{2/3}=57$ µC/cm², larger than in the best state of (b). The upper bound stands for a polarisation of fixed length along one of the six directions. If the permittivity is larger across the polar axis than along it, an unscreened in-plane field also rotates the polarisation towards $\mathbf n$. A mean-field Landau estimate for a columnar grain with $P_s\approx70$ µC/cm² then gives about 0.85 instead of 0.831.

**Depolarisation.** Let a layer of thickness $d$ and permittivity $\varepsilon_d$ lie in series with the film of thickness $t$, with the electrodes short-circuited. Zero total voltage and a continuous displacement give

$$E_ft+E_dd=0,\qquad \varepsilon_0\varepsilon E_f+P=\varepsilon_0\varepsilon_dE_d .$$

Inserting $E_d=-E_ft/d$ into the second equation yields

$$E_f=-\frac{P}{\varepsilon_0(\varepsilon+\varepsilon_dt/d)} .$$

For an electrode dead layer with $d=0.5$ nm and $\varepsilon_d=40$, and with $P=58.2$ µC/cm² held fixed, the film field is $-0.040$ MV/cm. This is two thirds of the coercive field, and the induced polarisation lowers $P_r$ by 2.4 %. The layer itself carries $E_d=-E_ft/d=16$ MV/cm, or 0.8 V, so charge injection through it, which is left out here, can screen part of this field.

A gate stack with 3 nm of SiO₂ ($\varepsilon_d=3.9$) is different. The same polarisation would require $-1.00$ MV/cm in the film and 66 MV/cm in the oxide, against a breakdown field of roughly 10 MV/cm. Since $E_f$ is proportional to $P$, it drops to the coercive field only at $P=58.2\times0.06/1.00\approx3.5$ µC/cm². The induced polarisation $\varepsilon_0(\varepsilon-1)E_f$ then cancels 2.1 µC/cm² of this, so the net polarisation is about 1.4 µC/cm². Unless trapped charge compensates the polarisation, this stack therefore retains far less than either geometrical limit. At that polarisation the oxide still carries 4 MV/cm, or 1.2 V, and a WKB estimate of direct tunnelling through 3 nm delivers such a charge within seconds or faster, so compensation is to be expected wherever traps are available. The voltage across the semiconductor is left out.

**Smaller corrections.** The polar axes of two 90-degree twins enclose $2\arctan(a/c)$, which is 1.69 degrees (0.0295 rad) short of a right angle. If each polarisation is tilted towards $\mathbf n$ by at most this angle $\alpha$, the average in the best state of (b) rises by at most $\alpha\langle\sin\theta\rangle\le\alpha\sqrt{1-\langle m^2\rangle}=0.016$. Heating from 298 to 358 K lowers $P_s$. A second-order Landau model with a Curie temperature of 700 K has $P_s\propto\sqrt{T_C-T}$, which gives a factor $\sqrt{342/402}=0.922$. The limits become 53.7 and 32.3 µC/cm², while the ratios to $P_s$ do not change. The square-root law is meant for temperatures near $T_C$. So far below it the sixth-order Landau term matters, and for tetragonal lead zirconate titanate the factor lies near 0.95 to 0.97, the higher value for compositions with $P_s\approx70$ µC/cm², so this estimate overstates the loss.

**Beside real films.** The inputs are rough values, and a given film may differ from them. The retained share is proportional to the pinning field, which was simply set equal to the coercive field: with 0.12 or 0.2 MV/cm the mean-strain estimate gives 44 or about 50 µC/cm² instead of 40. In particular, electrostriction ties $c/a$ to $P_s$, and compositions with $P_s\approx70$ µC/cm² have $c/a$ nearer 1.05. Since $w\propto\delta^2$, the holding field then rises to about 0.8 MV/cm and the retained share falls to about 0.07. The values $Y=80$ GPa and $\varepsilon=400$ are also low and high, respectively, for fixed domains of such a composition. Single-domain elastic constants average to roughly 120 to 170 GPa, which at $\delta=0.03$ raises the holding field to 0.45 to 0.64 MV/cm and lowers the retained share to 0.13 to 0.09. The lattice permittivity averages about 125. In the poled film it is about 135 in plane and about 100 along the normal, which raises the boundary field to about 1.6 MV/cm and the film field in the gate stack to about 1.8 MV/cm, while the dead-layer field hardly changes. These are formal values: both fields exceed the intrinsic coercive field of such a composition, which in Landau theory is about 1.2 MV/cm along the polar axis and about 0.85 to 1.0 MV/cm for most of the tilted grains of state (b), and there a fixed $P$ with a linear permittivity no longer applies. The grains of a real film may also be textured rather than random, which can move the six-direction limit anywhere between 0.577 and 1 (first variation). If the random state is free of stress, a thick substrate opposes 90-degree turns, which in the mean-strain estimate above brings the remanence from 58 down to about 40 µC/cm², and to about 36 µC/cm² with $c/a=1.05$ and $Y=150$ GPa. Real films start with an in-plane misfit $e_0$, and thermal mismatch alone can make it a few tenths of a percent, comparable with $e$. The elastic term becomes $w(q+e_0/e)^2$, so $q=\Delta P\,E/(2w)-e_0/e$, limited to the range 0 to 1. A compressive misfit of 0.3 % favours the turns and gives $q\approx0.74$, or about 52 µC/cm², for the inputs of (d); with $c/a=1.05$ and $Y=150$ GPa it gives $q\approx0.36$, or about 43 µC/cm². A tensile misfit of 0.1 % leaves $q\approx0.02$, and it can also tilt the initial population towards in-plane axes, so that reversal alone stays below $1/2$. The value 0.831 is thus a ceiling for random tetragonal grains with a polarisation of fixed length along one of six perpendicular directions, not a prediction for a given film.

## Variation 1: fibre texture

*All grains have the same crystal direction along $\mathbf n$, with random rotation about it. The three axes are equally populated before poling. Find both limits for (001) and (111) texture.*

Now $\mathbf n$ is a fixed vector in the crystal frame, and no average over the sphere is needed.

For (001), $\mathbf n=(0,0,1)$. With six directions $P_r/P_s=1$. With reversal only, the one third of the volume whose axis is along $\mathbf n$ contributes fully and the rest contributes nothing, so the limit is $1/3$.

For (111), $|n_i|=1/\sqrt3$ on every axis. Both limits are 0.577, and 90-degree turns bring no gain. This neglects the tetragonal distortion: for $c/a=1.03$ the normal of the (111) plane gives 0.566.

For $P_s=70$ µC/cm² the limits are 70 and 23 µC/cm² for (001), and 40 µC/cm² in both cases for (111). A ratio above 0.5 therefore does not by itself prove 90-degree switching, since a (111) film reaches 0.577 without it. The measured ratio must be compared with the reversal limit for the film's own texture and initial axis populations.

## Variation 2: a film with a history

*A random polycrystal is first brought to the best state of (b) along $\mathbf n$. From then on only 180-degree switching is possible. What can be retained (i) along $-\mathbf n$, and (ii) along a direction $\mathbf e$ perpendicular to $\mathbf n$?*

(i) Every domain reverses, and the average changes from $+0.831P_s$ to $-0.831P_s$. The limit of $1/2$ does not apply, because the first poling has selected axes close to $\mathbf n$. A large reversible polarisation thus does not show that 90-degree switching takes place during the reversal.

(ii) A domain axis at angle $\theta$ to $\mathbf n$ and azimuth $\psi$ about it has the component $\sin\theta\,|\cos\psi|$ along $\mathbf e$, once the better sign is chosen. The poled film is statistically unchanged by rotation about $\mathbf n$, so $\psi$ is uniform and independent of $\theta$. Since $\langle|\cos\psi|\rangle=2/\pi$,

$$\frac{P_r}{P_s}\le\frac2\pi\langle\sin\theta\rangle .$$

The remaining average follows from the cell of part (b), with $\int_0^{\theta_m}\sin^2\theta\,d\theta=\tfrac12(\theta_m-\sin\theta_m\cos\theta_m)$:

$$\langle\sin\theta\rangle=\frac6\pi\int_0^{\pi/4}(\theta_m-\sin\theta_m\cos\theta_m)\,d\varphi .$$

Numerically the limit is $P_r/P_s\le0.330$. It is below $1/2$ because the first poling has moved the axes away from $\mathbf e$, and reversal cannot bring them back.

## Values computed for the example and the checks

```
Cell integral of cos(theta): 1.7408 sr
Six directions, closed form Pr/Ps: 0.8312
Six directions, quadrature: 0.8312
Six directions, random grains: 0.831
180-degree only, closed form Pr/Ps: 0.5000
180-degree only, random grains: 0.500
180-degree only, multidomain grains: 0.500
Mean of m squared: 0.7009
Standard deviation of m: 0.100
Shares stay/180/90: 0.166 0.167 0.667
Poled first, then reversed by 180, |Pr|/Ps: 0.831
Poled sideways first, then 180 only: 0.330
Largest angle to nearest direction: 54.7 deg
Example grain n: 0.286 0.429 0.857
Example grain six/frozen: 0.857 0.524
(001) fibre six/frozen: 1.000 0.333
(111) fibre six/frozen: 0.577 0.577
Input Ps: 70 uC/cm2
Input film thickness: 200 nm
Input film relative permittivity: 400
Input coercive field: 0.06 MV/cm
Input c/a: 1.03
Input Young, Poisson: 80 GPa, 0.30
Input dead layer: 0.5 nm, eps 40
Input SiO2: 3 nm, eps 3.9
Input SiO2 breakdown field: 10 MV/cm
Input Curie, room, hot: 700, 298, 358 K
Pr, six directions: 58.2 uC/cm2
Pr, 180-degree only: 35.0 uC/cm2
Pr gained by 90-degree turns: 23.2 uC/cm2
Free poling strain along field: 1.10 %
Free poling strain in plane: -0.55 %
Clamping energy density: 3.47 MJ/m3
Field to hold all 90-degree turns: 0.30 MV/cm
Boundary charge, rms: 38.3 uC/cm2
Boundary field, unscreened: 0.54 MV/cm
Dead-layer field in film: -0.040 MV/cm
Dead-layer dielectric loss of Pr: 2.4 %
SiO2 case, field in film: -1.00 MV/cm
SiO2 case, field in oxide: 66 MV/cm
Charge SiO2 carries at breakdown: 3.45 uC/cm2
Twin angle departure from 90: 1.69 deg
Bound on twin-angle change of Pr/Ps: 0.016
Ps(hot)/Ps(room), Landau: 0.922
Pr six directions, hot: 53.7 uC/cm2
Pr 180-degree only, hot: 32.3 uC/cm2
```
